# Why a Film with Parrott's Cutoff Angle Has a Finite Limiting Resistivity: a program that tests the result

```python
"""Parrott cutoff-angle model of thin-film resistivity.

Result under test: if electrons with u = |cos(theta)| < uc reflect
specularly and all others diffusely, then for thickness d -> 0 (classically)
    rho_film -> rho_bulk * 2 / (uc * (3 - uc**2)).
theta: angle from the surface normal; uc = sin(cutoff angle from surface);
kappa = d / mean free path; ratio = film / bulk conductivity.
"""
import math
import numpy as np
from scipy.constants import hbar, e, pi
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq


def survival(u, kappa, loss):
    """Thickness-averaged deviation relative to bulk; loss = 1 - p."""
    decay = -math.expm1(-kappa / u)
    return 1 - (u / kappa) * loss * decay / (loss + (1 - loss) * decay)


def cutoff_loss(uc):
    return lambda u: 0.0 if u < uc else 1.0


def smooth_loss(uc):
    return lambda u: -math.expm1(-(u / uc) ** 2)


def film_ratio(kappa, loss, uc):
    edges = sorted({0.0, uc, 1.0} | {10.0 ** (-k) for k in range(1, 9)})
    total = 0.0
    for a, b in zip(edges[:-1], edges[1:]):
        total += quad(lambda u: 1.5 * (1 - u * u)
                      * survival(u, kappa, loss(u)), a, b,
                      epsabs=1e-13, epsrel=1e-10, limit=200)[0]
    return total


def parrott(kappa, uc):
    return film_ratio(kappa, cutoff_loss(uc), uc)


def saturated_ratio(uc):
    return uc * (3 - uc ** 2) / 2


def initial_slope(uc):
    return 0.75 * (math.log(1 / uc) - (1 - uc ** 2) / 2)


def boltzmann_ratio(kappa, loss, uc, cells=200, angles=16):
    """Finite-difference Boltzmann equation with both surface conditions."""
    x, w = np.polynomial.legendre.leggauss(angles)
    m = cells + 1
    j = np.arange(cells)
    total = 0.0
    for a, b in ((0.0, uc), (uc, 1.0)):
        for xi, wi in zip(x, w):
            u = 0.5 * (a + b) + 0.5 * (b - a) * xi
            p = 1 - loss(u)
            c = u * cells / kappa
            mat = np.zeros((2 * m, 2 * m))
            rhs = np.ones(2 * m)
            mat[j, j + 1] = 0.5 + c          # electrons moving up
            mat[j, j] = 0.5 - c
            mat[cells + j, m + j + 1] = 0.5 - c   # electrons moving down
            mat[cells + j, m + j] = 0.5 + c
            mat[-2, 0], mat[-2, m] = 1.0, -p      # lower surface
            mat[-1, 2 * m - 1], mat[-1, m - 1] = 1.0, -p  # upper surface
            rhs[-2:] = 0.0
            g = np.linalg.solve(mat, rhs)
            mean = 0.0
            for part in (g[:m], g[m:]):
                mean += 0.5 * np.mean(0.5 * (part[1:] + part[:-1]))
            total += 0.5 * (b - a) * wi * 1.5 * (1 - u * u) * mean
    return total


# Example inputs: round values in the regime of copper near room temperature
density = 8.5e28
mfp = 40e-9
angle_deg = 15.0
uc = math.sin(math.radians(angle_deg))
kf = (3 * pi ** 2 * density) ** (1 / 3)
rho0 = hbar * kf / (density * e ** 2 * mfp)
micro = 1e8  # ohm m -> micro-ohm cm
sat = saturated_ratio(uc)
slope = initial_slope(uc)
d_ex = 5e-9
k_ex = d_ex / mfp

# Thickness formula against the differential equation
worst = 0.0
for kap in (1e-4, k_ex, 1.0):
    diff = abs(boltzmann_ratio(kap, cutoff_loss(uc), uc) - parrott(kap, uc))
    worst = max(worst, diff)
smooth_ex = film_ratio(k_ex, smooth_loss(uc), uc)
diff = abs(boltzmann_ratio(k_ex, smooth_loss(uc), uc) - smooth_ex)
worst = max(worst, diff)
assert worst < 1e-4

# Saturation value: differential equation and share of v_x^2 on the sphere
bte_limit = boltzmann_ratio(1e-5, cutoff_loss(uc), uc)
assert abs(bte_limit - sat) < 2e-5
theta_c = math.acos(uc)
share = dblquad(lambda th, ph: math.sin(th) ** 3 * math.cos(ph) ** 2,
                0, 2 * pi, theta_c, pi - theta_c)[0] * 3 / (4 * pi)
assert abs(share - sat) < 1e-8

# Initial slope, bounds and monotonic growth with thickness
for cut in (0.1, uc, 0.6):
    s, a = saturated_ratio(cut), initial_slope(cut)
    assert abs((parrott(1e-4, cut) - s) / 1e-4 / a - 1) < 2e-3
    kaps = np.logspace(-3, 1, 13)
    vals = np.array([parrott(k, cut) for k in kaps])
    assert np.all(np.diff(vals) > 0)
    assert np.all(vals > s) and np.all(vals < s + a * kaps)


def diffuse(kappa):
    return film_ratio(kappa, lambda u: 1.0, uc)


# Contrasting laws: no specular cone, and a smooth specularity profile
log_slope = (diffuse(1e-6) / 1e-6 - diffuse(1e-5) / 1e-5) / math.log(10)
assert abs(log_slope - 0.75) < 1e-3
k_tiny = 1e-7
smooth_law = pi / math.sqrt(3) * (k_tiny * uc ** 2) ** (1 / 3)
smooth_check = film_ratio(k_tiny, smooth_loss(uc), uc) / smooth_law
assert abs(smooth_check - 1) < 1e-2


def subband_ratio(d, path):
    """Hard-wall subbands, fixed density and fixed relaxation time."""
    def weights(k):
        kz = np.arange(1, int(k * d / pi) + 1) * pi / d
        return kz, (k * k - kz ** 2) / (2 * pi * d)
    k_film = brentq(lambda k: weights(k)[1].sum() / density - 1,
                    1.000001 * pi / d, 3 * kf + 3 * pi / d)
    kz, dens = weights(k_film)
    loss = cutoff_loss(uc)
    surv = np.array([survival(q / kf, d / path, loss(q / kf)) for q in kz])
    return (dens * surv).sum() / density, int(np.sum(kz < uc * kf)), len(kz)


# Many subbands must reproduce the classical ratio at the same kappa
many = subband_ratio(200e-9, 200e-9 / k_ex)[0]
assert abs(many - parrott(k_ex, uc)) < 0.01
sub_ex, n_graze, n_all = subband_ratio(d_ex, mfp)
d_empty = pi / (kf * uc)
d_thin = 0.8e-9
sub_thin, n_thin, _ = subband_ratio(d_thin, mfp)
assert d_thin < d_empty and n_thin == 0 and sub_thin < sat

# Bulk and grain-boundary scattering, no surface scattering:
# bulk rate enhanced by 1 + alpha/|direction cosine|
reflect = 0.25
alpha = mfp / d_ex * reflect / (1 - reflect)
grain = quad(lambda c: 3 * c ** 3 / (c + alpha), 0, 1)[0]
closed = 3 * (1 / 3 - alpha / 2 + alpha ** 2
              - alpha ** 3 * math.log(1 + 1 / alpha))
assert abs(grain - closed) < 1e-9

# Hotter operation: bulk resistivity up, mean free path down
temp_coeff, rise = 0.004, 75.0
hot = 1 + temp_coeff * rise
rho_hot = hot * rho0 / parrott(k_ex * hot, uc)

ratio_ex = parrott(k_ex, uc)
k90 = brentq(lambda k: parrott(k, uc) - sat / 0.9, 1e-4, 1.0)
rough = 1 / (2 * kf * uc)

print(f"electron density (input): {density:.2e} m^-3")
print(f"bulk mean free path (input): {mfp*1e9:.1f} nm")
print(f"cutoff angle from surface (input): {angle_deg:.1f} degrees")
print(f"cutoff cosine uc: {uc:.4f}")
print(f"Fermi wave number: {kf*1e-9:.3f} nm^-1")
print(f"bulk resistivity: {rho0:.4e} ohm m")
print(f"bulk resistivity: {rho0*micro:.3f} micro-ohm cm")
print(f"saturated conductivity ratio s: {sat:.4f}")
print(f"same from sphere integral: {share:.4f}")
print(f"same from Boltzmann solver, kappa=1e-5: {bte_limit:.4f}")
print(f"saturated resistivity / bulk: {1/sat:.4f}")
print(f"saturated resistivity: {rho0/sat:.4e} ohm m")
print(f"saturated resistivity: {rho0/sat*micro:.3f} micro-ohm cm")
print(f"initial slope A: {slope:.4f}")
print(f"largest formula-solver difference: {worst:.1e}")
print("d (nm), cutoff model, fully diffuse (micro-ohm cm):")
for d_nm in (40, 20, 10, 5, 2, 1):
    kap = d_nm * 1e-9 / mfp
    print(f"  {d_nm:3d}  {rho0/parrott(kap, uc)*micro:7.3f}"
          f"  {rho0/diffuse(kap)*micro:8.3f}")
print(f"thickness where rho = 0.9 rho_sat: {k90*mfp*1e9:.2f} nm")
print(f"thickness scale mfp*uc: {mfp*uc*1e9:.2f} nm")
print(f"grazing cone empty below (edge fixed at bulk uc*kf): {d_empty*1e9:.3f} nm")
print(f"kappa at 5 nm: {k_ex:.4f}")
print(f"conductivity ratio at 5 nm: {ratio_ex:.4f}")
print(f"upper bound s + A kappa at 5 nm: {sat+slope*k_ex:.4f}")
print(f"grazing share of film current, 5 nm: {sat/ratio_ex:.3f}")
print(f"diffuse log-law coefficient: {log_slope:.4f}")
print(f"smooth profile / its power law, kappa=1e-7: {smooth_check:.4f}")
print(f"roughness implied by smooth profile: {rough*1e9:.3f} nm")
print(f"smooth profile, 5 nm: {rho0/smooth_ex*micro:.3f} micro-ohm cm")
smooth_1 = film_ratio(1e-9 / mfp, smooth_loss(uc), uc)
print(f"smooth profile, 1 nm: {rho0/smooth_1*micro:.3f} micro-ohm cm")
print(f"subbands at 5 nm, grazing / all: {n_graze} / {n_all}")
print(f"subband estimate, 5 nm: {rho0/sub_ex*micro:.3f} micro-ohm cm")
print(f"grazing subbands at {d_thin*1e9:.1f} nm: {n_thin}")
print(f"subband estimate, {d_thin*1e9:.1f} nm: "
      f"{rho0/sub_thin*micro:.1f} micro-ohm cm")
print(f"grain reflection coefficient (rough input): {reflect:.2f}")
print(f"grain parameter alpha, grain size 5 nm: {alpha:.3f}")
print(f"bulk and grain-boundary scattering only: {rho0/grain*micro:.3f} micro-ohm cm")
print(f"temperature coefficient (rough input): {temp_coeff:.3f} K^-1")
print(f"temperature rise (input): {rise:.0f} K")
print(f"hot 5 nm film: {rho_hot*micro:.3f} micro-ohm cm")
print(f"hot saturated value: {hot*rho0/sat*micro:.3f} micro-ohm cm")
print("verified")
```

Printed output:

```
electron density (input): 8.50e+28 m^-3
bulk mean free path (input): 40.0 nm
cutoff angle from surface (input): 15.0 degrees
cutoff cosine uc: 0.2588
Fermi wave number: 13.602 nm^-1
bulk resistivity: 1.6436e-08 ohm m
bulk resistivity: 1.644 micro-ohm cm
saturated conductivity ratio s: 0.3796
same from sphere integral: 0.3796
same from Boltzmann solver, kappa=1e-5: 0.3796
saturated resistivity / bulk: 2.6346
saturated resistivity: 4.3302e-08 ohm m
saturated resistivity: 4.330 micro-ohm cm
initial slope A: 0.6638
largest formula-solver difference: 6.2e-07
d (nm), cutoff model, fully diffuse (micro-ohm cm):
   40    2.245     2.403
   20    2.682     3.149
   10    3.178     4.477
    5    3.613     6.795
    2    3.994    12.701
    1    4.152    21.235
thickness where rho = 0.9 rho_sat: 2.68 nm
thickness scale mfp*uc: 10.35 nm
grazing cone empty below (edge fixed at bulk uc*kf): 0.892 nm
kappa at 5 nm: 0.1250
conductivity ratio at 5 nm: 0.4549
upper bound s + A kappa at 5 nm: 0.4625
grazing share of film current, 5 nm: 0.834
diffuse log-law coefficient: 0.7500
smooth profile / its power law, kappa=1e-7: 1.0000
roughness implied by smooth profile: 0.142 nm
smooth profile, 5 nm: 4.363 micro-ohm cm
smooth profile, 1 nm: 7.578 micro-ohm cm
subbands at 5 nm, grazing / all: 5 / 21
subband estimate, 5 nm: 3.859 micro-ohm cm
grazing subbands at 0.8 nm: 0
subband estimate, 0.8 nm: 68.7 micro-ohm cm
grain reflection coefficient (rough input): 0.25
grain parameter alpha, grain size 5 nm: 2.667
bulk and grain-boundary scattering only: 7.579 micro-ohm cm
temperature coefficient (rough input): 0.004 K^-1
temperature rise (input): 75 K
hot 5 nm film: 4.500 micro-ohm cm
hot saturated value: 5.629 micro-ohm cm
verified
```
